# Zone-Centre Frozen Phonons and the Macroscopic Field in a Periodic Cell

**Q:** I have a frozen-phonon result for a cubic crystal resembling the gate dielectric HfO$_2$. I moved the Hf sublattice against the two O sublattices along $x$, identically in every cell, and took the curvature of the energy. The frequency is 292 cm$^{-1}$. The long-range Coulomb interaction was summed in full, and the displacement polarizes the crystal along $x$. So this should be the longitudinal optical frequency, with the depolarizing field included.

**A:** What does your calculation demand of the electrostatic potential?

**Q:** That it be periodic, $\phi(\mathbf r+\mathbf a_i)=\phi(\mathbf r)$ for each lattice vector $\mathbf a_i$. The displaced crystal still has the same cell.

**A:** Then work out the average field. Write $\mathbf r=\sum_i s_i\mathbf a_i$, with each $s_i$ running from 0 to 1 over the cell. Since $\mathbf a_i\cdot\nabla\phi=\partial\phi/\partial s_i$,

$$
\mathbf a_i\cdot\langle\mathbf E\rangle=-\int ds_1ds_2ds_3\,\frac{\partial\phi}{\partial s_i}
=-\int ds_jds_k\,\big[\phi\big]_{s_i=0}^{s_i=1}=0 .
$$

The three lattice vectors are independent, so $\langle\mathbf E\rangle=0$. The $1/r$ singularities at point nuclei do no harm: the surface term on a small sphere around each one vanishes with its radius.

The displaced crystal is therefore polarized but has no macroscopic field, as if its opposite faces were joined by a wire. The depolarizing field you wanted to include has been set to zero.

**Q:** But I never switched it off. Where did it go?

**A:** Look at Poisson's equation in Fourier space. For a polarization wave with wave vector $\mathbf q$, the charge density is $\rho_{\mathbf q}=-i\mathbf q\cdot\mathbf P_{\mathbf q}$ and $\phi_{\mathbf q}=\rho_{\mathbf q}/(\varepsilon_0q^2)$. Hence

$$
\mathbf E_{\mathbf q}=-i\mathbf q\,\phi_{\mathbf q}
=-\frac{\mathbf q(\mathbf q\cdot\mathbf P_{\mathbf q})}{\varepsilon_0q^2}.
$$

The factors of $q$ cancel. As $q\to0$ the field stays finite and depends on the direction of $\mathbf q$. At $\mathbf q=0$ itself the expression is undefined. A periodic calculation omits that term, and a uniform field could not be represented anyway, because its potential $-\mathbf E\cdot\mathbf r$ is not periodic. Finite-field methods change this condition deliberately. A sawtooth potential does not: it is still periodic, and it puts a field in a film by placing the opposite potential step in the vacuum.

**Q:** Zero field is a statement about electrostatics. Why does it make my frequency transverse?

**A:** We need the energy as a function of both displacement and field. Let $u$ be the Hf displacement relative to O, with the centre of mass fixed. For masses $M$ and $m$ of Hf and O, Hf moves by $2mu/(M+2m)$ and each O by $-Mu/(M+2m)$. The kinetic energy is then $\tfrac12\mu\dot u^2$, with $\mu=2mM/(M+2m)=27.13$ u.

To second order, with the electrons relaxed at each $u$ and macroscopic field $E$, the energy per primitive cell of volume $\Omega$ is

$$
F(u,E)=\tfrac12Ku^2-eZ^*uE-\tfrac12\Omega\varepsilon_0(\varepsilon_\infty-1)E^2 .
$$

Here $K$ is the stiffness at zero field, $Z^*$ the Born charge of Hf and $\varepsilon_\infty$ the permittivity with ions clamped. Cubic symmetry makes the last two scalars. Differentiation gives

$$
P=-\frac1\Omega\frac{\partial F}{\partial E}
=\frac{eZ^*u}{\Omega}+\varepsilon_0(\varepsilon_\infty-1)E,
\qquad
\mu\ddot u=-\frac{\partial F}{\partial u}=-Ku+eZ^*E .
$$

Your calculation has $E=0$, so its frequency satisfies $\mu\omega^2=K$.

Now take a real wave of small but nonzero $\mathbf q$. Neglecting retardation, $\nabla\times\mathbf E=0$ makes $\mathbf E$ parallel to $\mathbf q$. Without free charge, $\nabla\cdot\mathbf D=0$ gives $\mathbf q\cdot\mathbf D=0$.

If $\mathbf u\perp\mathbf q$, the ionic polarization has no component along $\mathbf q$. The condition $\mathbf q\cdot\mathbf D=0$ reduces to $\varepsilon_0\varepsilon_\infty E=0$. Thus $E=0$, the same condition as in your cell, and

$$
\mu\omega_{\rm TO}^2=K .
$$

**Q:** And the longitudinal wave?

**A:** There $\mathbf u$, $\mathbf P$, $\mathbf E$ and $\mathbf D$ all lie along $\mathbf q$, so $\mathbf q\cdot\mathbf D=0$ means $D=0$:

$$
0=\varepsilon_0E+P=\varepsilon_0\varepsilon_\infty E+\frac{eZ^*u}{\Omega}
\quad\Rightarrow\quad
E=-\frac{eZ^*u}{\varepsilon_0\varepsilon_\infty\Omega}.
$$

The field opposes the displacement. Inserted in the equation of motion, it adds a restoring force:

$$
\mu\omega_{\rm LO}^2=K+\frac{e^2Z^{*2}}{\varepsilon_0\varepsilon_\infty\Omega}.
$$

The second term is the non-analytic correction, named for its dependence on the direction of approach to $\mathbf q=0$.

**Q:** Let me put in my numbers. I have $K=136.1$ N/m, $Z^*=5.760$, $\varepsilon_\infty=5.513$ and $\Omega=0.03277$ nm$^3$.

**A:** With $e^2/\varepsilon_0=2.899\times10^{-27}$ N m$^2$, the added stiffness is

$$
\frac{(2.899\times10^{-27})(5.760)^2}{(5.513)(3.277\times10^{-29})}\ {\rm N/m}
\approx532\ {\rm N/m}.
$$

The total is 668 N/m, so $\omega_{\rm LO}\approx292\sqrt{668/136}\approx647$ cm$^{-1}$. In energy units, the transverse and longitudinal quanta are 36.2 and 80.2 meV.

Two calculations that do not use the splitting formula agree. Imposing $D=0$ on the same $\mathbf q=0$ displacement gives 646.6 cm$^{-1}$. The dynamical matrix at $q=0.0124$ nm$^{-1}$ gives 646.6 cm$^{-1}$ for the longitudinal mode and 291.7 cm$^{-1}$ for the transverse ones.

**Q:** Could I have seen the mistake without a finite-$q$ calculation?

**A:** Yes, but not by changing the direction of displacement. Along $[010]$, $[110]$, $[111]$ and $[123]$ the stiffness agrees with the $x$ result to within 2 parts in $10^4$. In a cubic crystal it would be equally isotropic if $D=0$ had been imposed along each displacement, so this does not tell the two cases apart.

The static permittivity does. In a static field the force vanishes when $u=eZ^*E/K$. Substitution in $P$ gives

$$
\varepsilon(0)=1+\frac{P}{\varepsilon_0E}
=\varepsilon_\infty+\frac{e^2Z^{*2}}{\varepsilon_0\Omega K}
=\varepsilon_\infty\left(1+\frac{532.3}{136.1}\right)\approx27.1 .
$$

The bracket equals $\omega_{\rm LO}^2/\omega_{\rm TO}^2$, which is the Lyddane–Sachs–Teller relation for one polar mode. Applying a small field directly and relaxing the ions also gives 27.08. If your 292 cm$^{-1}$ were longitudinal, the transverse stiffness would be $136.1-532.3=-396.2$ N/m. Put in place of $K$, this would make $\varepsilon(0)$ negative, the sign of a crystal unstable at zero field. The direct calculation gives 27.08 instead.

**Q:** One thing still bothers me. If the field is zero, why do electrostatic forces matter so much to my $K$?

**A:** Because the macroscopic field is an average, while an ion responds to the local field at its site. Your model lets us calculate that separately. It has point charges $z=2.30$ on Hf and $-1.15$ on O, a polarizable dipole on each ion, and a Hf–O repulsion $v(r)$ whose strength is set by zero pressure.

Let $G(\mathbf r)$ be the periodic potential of one unit charge per cell with a neutralizing background. Away from the charges, $\nabla^2G=1/(\varepsilon_0\Omega)$. At these sites cubic or tetrahedral symmetry makes the second derivatives isotropic, so $\partial_x^2G=1/(3\varepsilon_0\Omega)$. A sublattice of dipoles $p$ along $x$ has potential $-p\,\partial_xG$ and produces the field

$$
E_{\rm loc}=p\,\partial_x^2G=\frac{p}{3\varepsilon_0\Omega}.
$$

For an ion's own sublattice we first remove the bare $1/r$ potential of that ion. Its Laplacian is zero away from the origin, so the result is unchanged. Summing the sublattices gives $E_{\rm loc}=P/(3\varepsilon_0)$, although $\langle E\rangle=0$. For point dipoles that average must include the field inside each dipole, treated as the limit of a small pair of charges.

A displaced ion acts to first order as its original charge plus a dipole. The undisplaced charges exert no linear force on it: their field gradient at the site is isotropic by symmetry and traceless by Gauss's law, hence zero.

With polarizabilities $\alpha_s$ defined by $p_s=\alpha_sE_{\rm loc}$, set $x=\sum_s\alpha_s/(3\varepsilon_0\Omega)=0.6007$. Then

$$
P=\frac{zeu}{\Omega}+xP
\quad\Rightarrow\quad
P=\frac{zeu}{\Omega(1-x)},\qquad
Z^*=\frac{z}{1-x}=\frac{2.30}{0.3993}=5.76 .
$$

The local field pushes the ions further apart, with force $zeE_{\rm loc}=z^2e^2u/[3\varepsilon_0\Omega(1-x)]$.

The eight bonds from Hf have stiffness $v''$ along the bond and $v'/r$ across it. Their directions lie along cube diagonals, so $\sum n_x^2=8/3$ and $\sum(1-n_x^2)=16/3$. Therefore

$$
K=\frac83\left(v''+\frac{2v'}{r}\right)-\frac{z^2e^2}{3\varepsilon_0\Omega(1-x)}
=526.7-390.6=136.1\ {\rm N/m}.
$$

Your Coulomb sum did include a large long-range effect. It is the softening of the transverse mode by the local field. The missing part is the uniform field that stiffens the longitudinal mode.

**Q:** Suppose I had summed the dipoles directly over a large finite sample. Would I have obtained the same zero-field answer?

**A:** That depends on the sample's shape, even when it is large. Uniform polarization leaves surface charge, whose field at the centre is $-NP/\varepsilon_0$. The depolarization factor $N$ approaches 0 for a needle polarized along its length and 1 for a plate polarized along its normal. At a cubic site,

$$
E_{\rm loc}=\left(\frac13-N\right)\frac{P}{\varepsilon_0}.
$$

For dipoles on the O sites and the field taken at a Hf site, a direct sum over a needle with $N=0.0028$ gives $0.3305P/\varepsilon_0$. A plate with $N=0.9640$ gives $-0.6307P/\varepsilon_0$. The periodic sum gives $0.3333P/\varepsilon_0$, so it represents the needle limit.

**Q:** Then a periodic cell can never contain a longitudinal phonon?

**A:** A larger cell can, at a nonzero wave vector that fits it. Only the average over the whole cell must vanish, and the field of a sinusoidal wave averages to zero over a wavelength. In a 24-atom supercell with a wavelength of 2.032 nm, frozen waves give 641 cm$^{-1}$ for the longitudinal pattern and 273 cm$^{-1}$ for the transverse one. They differ from the small-$q$ values because of dispersion.

**Q:** My next calculation is a film with vacuum above it. The cell is periodic there too. Do I again get the transverse frequency?

**A:** For uniform displacement in the plane, yes, in a continuum description. The tangential field is equal in film and vacuum, and its average is zero, so both fields vanish.

For displacement along the normal, let the film fill a fraction $f$ of the period. Continuity of normal $D$ and zero average field require

$$
\varepsilon_0E_f+P=\varepsilon_0E_v,\qquad fE_f+(1-f)E_v=0 .
$$

Eliminating $E_v$ gives $E_f=-(1-f)P/\varepsilon_0$. For rigid dipoles filling $8/20$ of the period, the local field should therefore be $(1/3-0.6)P/\varepsilon_0$. The explicit sum gives $-0.2667P/\varepsilon_0$, as expected.

For polarizable material, insert the earlier expression for $P$ and collect the terms in $E_f$:

$$
E_f\,[1+(1-f)(\varepsilon_\infty-1)]
=-\frac{(1-f)eZ^*u}{\varepsilon_0\Omega}.
$$

The square bracket equals $f+\varepsilon_\infty(1-f)$, so the stiffness is

$$
K_f=K+\frac{(1-f)e^2Z^{*2}}{\varepsilon_0\Omega[f+\varepsilon_\infty(1-f)]}.
$$

At $f=1$ this is the transverse value, and as $f\to0$ it tends to the longitudinal one. At $f=\tfrac12$ your parameters give 606 cm$^{-1}$. This intermediate frequency depends on the chosen vacuum thickness and omits changes in bonding at the surfaces.

**Q:** How should I correct a zone-centre calculation for a crystal that is not cubic?

**A:** Let $\hat{\mathbf q}$ be the direction of approach, $\mathsf Z_s$ the Born tensor of atom $s$, and $\boldsymbol\varepsilon_\infty$ the clamped-ion tensor. The ionic polarization is $\mathbf P_0=(e/\Omega)\sum_s\mathsf Z_s\mathbf u_s$. With $\mathbf E=E\hat{\mathbf q}$, the condition $\hat{\mathbf q}\cdot\mathbf D=0$ gives

$$
E=-\frac{\hat{\mathbf q}\cdot\mathbf P_0}
{\varepsilon_0\,\hat{\mathbf q}\cdot\boldsymbol\varepsilon_\infty\hat{\mathbf q}} .
$$

The extra force on atom $s$ is $e\mathsf Z_s^{T}\hat{\mathbf q}E$. This force is linear in the displacements. Add minus its derivative with respect to them to the zero-field force constants and diagonalize again, since the added term can mix modes. A mode with $\hat{\mathbf q}\cdot\mathbf P_0=0$ is unchanged. That covers non-polar modes, and polar modes whose dipole is perpendicular to $\hat{\mathbf q}$. In a low-symmetry crystal, "zero-field mode" is therefore a safer name for the uncorrected result than "transverse mode".

**Q:** Does the distinction have a noticeable size in a gate dielectric?

**A:** In your model, a displacement of 0.001 nm at zero field produces a polarization of 2.82 $\mu$C/cm$^2$. Under $D=0$ the electrons screen this to 0.51 $\mu$C/cm$^2$, and the field is $-5.8$ MV/cm. This is the internal field of a chosen displacement, not a voltage applied to a device. At 300 K the mean phonon occupation is 0.33 at the transverse energy and 0.047 at the longitudinal one. Exchanging the labels would change a thermal absorption rate proportional to occupation by a factor of about seven, with the coupling held fixed.

**Q:** How far can I trust these values for an actual HfO$_2$ film?

**A:** They are rough. The parameters were chosen in the regime of cubic HfO$_2$; this is not a density-functional calculation, and its dipoles only stand in for the electronic response. A real film may be amorphous or monoclinic, and then the assumption of a perfect cubic lattice fails. Even in the model that lattice is unstable at the zone-boundary point X, where the lowest mode has an imaginary frequency of magnitude 240 cm$^{-1}$. The instability is not confined to that mode: a further pair at X is imaginary (about 147 cm$^{-1}$), and the transverse acoustic branch along [100] is imaginary down to small $q$, so the model lattice is also unstable against shear. The zone-centre values describe a structure held cubic, and the model should not be used for acoustic or elastic properties.

The transverse frequency is also sensitive, because $K$ is a difference of two larger terms. A 0.5 % lattice expansion, with the other parameters fixed, lowers it from 292 to 271 cm$^{-1}$. Anharmonicity along this one coordinate acts the other way. At a one-oscillator thermal amplitude of 0.0059 nm, $2\Delta E/u^2$ corresponds to 294 cm$^{-1}$, but this understates the frequency shift: a quartic term $cu^4$ adds $2cu^2$ to that quantity, while a thermal oscillator feels $12c\langle u^2\rangle$ to first order. Treated as a single quantum oscillator along $x$ at 300 K, the mode moves to about 305 cm$^{-1}$; along [111] the shift is only about 3 cm$^{-1}$. Coupling to other modes is not included in that estimate.

**Q:** And the limit $q\to0$ itself? A 3 nm film does not have arbitrarily small $q$ along its normal.

**A:** Taking $q=\pi/(3\ {\rm nm})=1.05$ nm$^{-1}$ as a scale, the bulk model gives 646 and 290 cm$^{-1}$ for a film normal along [100], a change of less than 1 %. The size depends on direction: along [110] one transverse mode shifts by between 2 and 3 %. At the other end, light at the longitudinal frequency has a wave number of about 0.001 nm$^{-1}$ in a medium with permittivity $\varepsilon_\infty$. The limit used here means $q$ well above that value and well below the zone size. Near the light wave number, $\nabla\times\mathbf E=0$ is no longer justified and transverse phonons couple to light.

**Q:** So I should report 292 cm$^{-1}$ as transverse, and obtain $Z^*$ and $\varepsilon_\infty$ before quoting a longitudinal frequency.

**A:** Yes. State the direction of $\mathbf q$ as well if the crystal is not cubic. The numerical output below lists the model inputs and most of the values we used.

## Table of computed values

```
lattice constant                      0.508 nm
primitive-cell volume                 0.03277 nm^3
model ion charges Hf, O               2.30, -1.15 e
polarizability volumes Hf, O          0.0005, 0.0021 nm^3
repulsion decay length                0.0170 nm
Hf-O bond length                      0.2200 nm
repulsion energy per bond             0.4214 eV
masses Hf, O                          178.49, 15.999 u
reduced mass                          27.134 u
polarizability parameter x            0.6007
repulsive part of stiffness           526.7 N/m
local-field part of stiffness         -390.6 N/m
frozen-phonon stiffness at q=0        136.1 N/m
non-analytic stiffness                532.3 N/m
Born charge of Hf                     5.760 e
clamped-ion permittivity              5.513
static permittivity, applied field    27.08
q=0 frozen-phonon frequency           291.7 cm^-1
small-q transverse frequency          291.7 cm^-1
small-q longitudinal frequency        646.6 cm^-1
longitudinal, splitting formula       646.6 cm^-1
q=0 frequency with D=0 imposed        646.6 cm^-1
squared ratio LO/TO                   4.912
static/clamped permittivity ratio     4.912
continuum film, half-filled cell      605.8 cm^-1
supercell wavelength                  2.032 nm
supercell frozen wave LO, TO          641.3, 273.3 cm^-1
local field, periodic sum             0.3333 P/eps0
local field, needle (N=0.0028)      0.3305 P/eps0
local field, plate (N=0.9640)       -0.6307 P/eps0
local field, film filling 8/20        -0.2667 P/eps0
displacement for field example        0.001 nm
polarization at zero field            2.816 uC/cm^2
polarization at D=0                   0.511 uC/cm^2
macroscopic field at D=0              -5.77 MV/cm
phonon energy TO, LO                  36.2, 80.2 meV
occupation at 300 K, TO, LO           0.328, 0.0471
film thickness and pi/thickness       3.0 nm, 1.047 nm^-1
LO, TO at pi/thickness                646.0, 289.5 cm^-1
smallest q used                       0.01237 nm^-1
light wave number at LO frequency     0.000954 nm^-1
one-oscillator rms amplitude, 300 K   0.00594 nm
TO from energy at that amplitude      294.3 cm^-1
TO after 0.5 % lattice expansion      271.4 cm^-1
lowest X mode (negative = unstable)   -239.7 cm^-1
```
